\section{Free-electron limit of the Gaspari--Gyorffy formula}

\subsection{Statement and conventions}

Let $N$ be the density of states at the Fermi energy per atom and per spin, and let $\mathbf I_{\mathbf k'\mathbf k}=\langle\psi_{\mathbf k'}|\nabla V|\psi_{\mathbf k}\rangle$ be the matrix element of the gradient of one atom's potential $V(r)$. The McMillan--Hopfield parameter is
\begin{equation}
\eta=N\langle I^2\rangle ,\qquad \langle I^2\rangle=\big\langle|\mathbf I_{\mathbf k'\mathbf k}|^2\big\rangle ,
\end{equation}
where the average runs independently over $\mathbf k$ and $\mathbf k'$ at the Fermi energy, and the square includes all three Cartesian components. Using $\nabla V$ for the change of potential means that the potential moves rigidly with its atom.

The potential is spherical, continuous, zero beyond a radius $R_s$, and no more singular than $1/r$ at the origin. The Fermi energy, measured from the constant potential outside the sphere, is $\hbar^2k_F^2/(2m_e)>0$, and $\delta_l$ are the phase shifts at this energy. The result to be derived is
\begin{equation}
\boxed{\;\eta=\frac{k_F^4\,\sigma_{\rm tr}}{2\pi^3N},\qquad
\sigma_{\rm tr}=\frac{4\pi}{k_F^2}\sum_{l=0}^{\infty}(l+1)\sin^2(\delta_l-\delta_{l+1})\;}
\label{eq:result}
\end{equation}
Below, $k$ stands for $k_F$ and $U=(2m_e/\hbar^2)\,V$.

\subsection{First derivation: partial waves inside the atomic sphere}

\paragraph{Radial integral.} Let $R_l(r)$ be the regular radial solution that equals $\cos\delta_l\,j_l(kr)-\sin\delta_l\,n_l(kr)$ for $r\ge R_s$, so that it tends to $\sin(kr-l\pi/2+\delta_l)/(kr)$. Put $u=rR_l$, $v=rR_{l+1}$ and $W=U-k^2$. The radial equations are
\begin{equation}
u''=\Big[\frac{l(l+1)}{r^2}+W\Big]u,\qquad
v''=\Big[\frac{(l+1)(l+2)}{r^2}+W\Big]v .
\end{equation}
Define $a=u'-(l+1)u/r$ and $b=v'+(l+1)v/r$. Differentiation and the radial equations give
\begin{equation}
a'=Wu-\frac{l+1}{r}\,a,\qquad b'=Wv+\frac{l+1}{r}\,b .
\end{equation}
Hence $(ab)'=W(ub+va)=W(uv)'$, because the terms in $1/r$ cancel in both steps. It follows that
\begin{equation}
\frac{d}{dr}\big[Wuv-ab\big]=U'uv .
\end{equation}
The bracket vanishes at $r=0$. Beyond $R_s$ it is constant, so it may be evaluated from the asymptotic waves. With $\alpha=kr-l\pi/2+\delta_l$ and $\beta=kr-(l+1)\pi/2+\delta_{l+1}$ it becomes
\begin{equation}
-\sin\alpha\sin\beta-\cos\alpha\cos\beta=-\cos(\alpha-\beta)=\sin(\delta_l-\delta_{l+1}) .
\end{equation}
Therefore
\begin{equation}
\int_0^{R_s}r^2R_l\,\frac{dV}{dr}\,R_{l+1}\,dr=\frac{\hbar^2}{2m_e}\sin(\delta_l-\delta_{l+1}) .
\label{eq:radial}
\end{equation}

\paragraph{Angular sum.} Since $\nabla V=\hat{\mathbf r}\,dV/dr$, the angular part is a matrix element of $\hat{\mathbf r}$. The addition theorem for spherical harmonics gives
\begin{equation}
\sum_{mm'}|\langle l'm'|\hat{\mathbf r}|lm\rangle|^2
=\frac{(2l+1)(2l'+1)}{2}\int_{-1}^{1}x\,P_l(x)P_{l'}(x)\,dx .
\end{equation}
This vanishes unless $l'=l\pm1$. For $l'=l+1$ the integral is $2(l+1)/[(2l+1)(2l+3)]$, and the sum equals $l+1$.

\paragraph{Fermi-surface average.} Inside the sphere write $\psi_{\mathbf k}=\sum_{lm}a_{lm}(\mathbf k)R_lY_{lm}$, with $\psi_{\mathbf k}$ normalised to one atomic cell. Assume that the averaged amplitudes are diagonal and independent of $m$:
\begin{equation}
\langle a_{lm}^*a_{l'm'}\rangle=A_l\,\delta_{ll'}\delta_{mm'} .
\end{equation}
The terms $l\to l+1$ and $l+1\to l$ contribute equally, so
\begin{equation}
\langle I^2\rangle=\Big(\frac{\hbar^2}{2m_e}\Big)^2\sum_l2(l+1)A_lA_{l+1}\sin^2(\delta_l-\delta_{l+1}) .
\label{eq:avg}
\end{equation}
The amplitudes follow from the partial densities of states in the sphere,
\begin{equation}
N_l=N(2l+1)A_l\int_0^{R_s}R_l^2r^2dr .
\end{equation}

For comparison, take a single atom in a free-electron gas with volume $\Omega$ per atom. Its scattering states, with incident part $\Omega^{-1/2}e^{i\mathbf k\cdot\mathbf r}$, have $a_{lm}=4\pi i^le^{i\delta_l}Y_{lm}^*(\hat{\mathbf k})/\sqrt\Omega$. Averaging over directions gives $A_l=4\pi/\Omega$. With the free-electron density of states
\begin{equation}
N=\frac{\Omega m_ek}{2\pi^2\hbar^2}
\label{eq:dos}
\end{equation}
the partial densities become
\begin{equation}
N_l^{(1)}=\frac{2m_ek}{\pi\hbar^2}(2l+1)\int_0^{R_s}R_l^2r^2dr ,
\end{equation}
in which $\Omega$ has cancelled. Dividing $N_l$ by $N_l^{(1)}$ yields, for the metal,
\begin{equation}
A_l=\frac{2m_ek}{\pi\hbar^2N}\,\frac{N_l}{N_l^{(1)}} .
\end{equation}
Insertion in (\ref{eq:avg}) produces the Gaspari--Gyorffy formula
\begin{equation}
\eta=\frac{2k^2}{\pi^2N}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1})\,
\frac{N_lN_{l+1}}{N_l^{(1)}N_{l+1}^{(1)}} .
\end{equation}
Setting $N_l=N_l^{(1)}$ for every $l$ makes the last factor one. The remaining sum is $k^2\sigma_{\rm tr}/4\pi$, which gives (\ref{eq:result}).

\subsection{Second derivation: translation of the T matrix}

This route uses neither radial functions nor partial densities of states. Take plane waves $|\mathbf k\rangle=\Omega^{-1/2}e^{i\mathbf k\cdot\mathbf r}$, and let $G_0$ be the outgoing free-electron Green function at the Fermi energy. The T matrix obeys $T=V+VG_0T$, so that $(1-VG_0)^{-1}=1+TG_0$.

The momentum operator $\mathbf p$ commutes with $G_0$. Taking the commutator of $\mathbf p$ with the equation for $T$ gives
\begin{equation}
(1-VG_0)[\mathbf p,T]=[\mathbf p,V](1+G_0T) ,
\end{equation}
and hence
\begin{equation}
[\mathbf p,T]=(1+TG_0)\,[\mathbf p,V]\,(1+G_0T) .
\end{equation}
Here $(1+G_0T)|\mathbf k\rangle=|\psi^+_{\mathbf k}\rangle$ is the outgoing scattering state, and $\langle\mathbf k'|(1+TG_0)=\langle\psi^-_{\mathbf k'}|$ is the conjugate of the incoming one. Since $\nabla V=(i/\hbar)[\mathbf p,V]$,
\begin{equation}
\langle\psi^-_{\mathbf k'}|\nabla V|\psi^+_{\mathbf k}\rangle=i(\mathbf k'-\mathbf k)\,T_{\mathbf k'\mathbf k} .
\label{eq:force}
\end{equation}

The states $\psi^-$ and $\psi^+$ at one energy are related by the unitary S matrix. The integral of the squared matrix element over all directions of $\mathbf k'$ is therefore the same for either set, and (\ref{eq:force}) may be used in $\langle I^2\rangle$.

On the energy shell $T_{\mathbf k'\mathbf k}=-(2\pi\hbar^2/m_e\Omega)f(\theta)$, where $f$ is the scattering amplitude, and $|\mathbf k'-\mathbf k|^2=2k^2(1-\cos\theta)$. Averaging over directions,
\begin{equation}
\langle I^2\rangle=\Big(\frac{2\pi\hbar^2}{m_e\Omega}\Big)^2\frac{2k^2}{4\pi}\int(1-\cos\theta)|f(\theta)|^2\,d\Omega_{\mathbf k'} .
\label{eq:avg2}
\end{equation}
By (\ref{eq:dos}), $2\pi\hbar^2/(m_e\Omega)=k/(\pi N)$. Calling the integral $\sigma$, one obtains
\begin{equation}
\eta=N\langle I^2\rangle=\frac{k^4\sigma}{2\pi^3N} .
\end{equation}

It remains to show that $\sigma=\sigma_{\rm tr}$. Write $f=k^{-1}\sum_l(2l+1)t_lP_l(\cos\theta)$ with $t_l=e^{i\delta_l}\sin\delta_l=(e^{2i\delta_l}-1)/2i$. The orthogonality of the Legendre polynomials and their integral with $x$ quoted above give
\begin{equation}
\sigma=\frac{4\pi}{k^2}\Big[\sum_l(2l+1)|t_l|^2-2\sum_l(l+1)\,{\rm Re}\,t_lt_{l+1}^*\Big]
=\frac{4\pi}{k^2}\sum_l(l+1)|t_l-t_{l+1}|^2 .
\end{equation}
The second form holds because $|t_l|^2$ occurs in it with weight $(l+1)+l=2l+1$. Finally,
\begin{equation}
|t_l-t_{l+1}|^2=\frac{1}{4}\big|e^{2i\delta_l}-e^{2i\delta_{l+1}}\big|^2=\sin^2(\delta_l-\delta_{l+1}) ,
\end{equation}
so $\sigma=\sigma_{\rm tr}$, and (\ref{eq:result}) is recovered. The phase-shift sum is thus the cross-section weighted with $1-\cos\theta$, that is, the transport cross-section.

\subsection{What each route assumes}

Both routes assume a rigidly moving, spherical potential of finite range and independent averages over $\mathbf k$ and $\mathbf k'$. Neither assumes that $V$ is weak.

\begin{itemize}
\item The first route assumes diagonal, $m$-independent averages of the amplitudes and then $N_l=N_l^{(1)}$. It allows the states to be those of a crystal until the last step. Given these premises, $N$ in (\ref{eq:result}) need not be replaced by its free-electron value.
\item The second route assumes from the start that the electron states are scattering states of one atom, with incident amplitude $\Omega^{-1/2}$, and that $N$ has the free-electron value (\ref{eq:dos}). Diagonal averages are then not a separate premise. Spherical symmetry enters through $f(\theta)$ and the phase shifts.
\end{itemize}

\subsection{Born limit and the one-OPW integral}

To first order in $V$, the T matrix is the form factor
\begin{equation}
T_{\mathbf k'\mathbf k}=w(q)=\frac1\Omega\int e^{-i\mathbf q\cdot\mathbf r}V(r)\,d^3r,\qquad \mathbf q=\mathbf k'-\mathbf k .
\end{equation}
The average over directions is $\int_0^{2k}q\,dq/(2k^2)$, since $q^2=2k^2(1-\cos\theta)$. Equation (\ref{eq:force}) then gives, to second order in $V$,
\begin{equation}
\eta=\frac{N}{2k_F^2}\int_0^{2k_F}q^3\,w(q)^2\,dq .
\end{equation}
This is the one-OPW expression when $V$ is read as a local pseudopotential acting between single plane waves. To the same order, the sum in (\ref{eq:result}) has $\sin^2(\delta_l-\delta_{l+1})$ replaced by $(\delta_l-\delta_{l+1})^2$, with first-order phase shifts. Equation (\ref{eq:result}) is unchanged when any $\delta_l$ is shifted by a multiple of $\pi$. A pseudopotential that satisfies the premises on $V$ and reproduces the phase shifts modulo $\pi$ at the Fermi energy therefore gives the same $\sigma_{\rm tr}$, and the same $\eta$ if $N$ is the same.

\subsection{A model wiring metal with Friedel phase shifts}

Consider a model metal line with $Z=1$ conduction electron per atom and an assumed atomic volume $\Omega$ of 0.02 nm$^3$. The free-electron relation $k_F=(3\pi^2Z/\Omega)^{1/3}$ gives $k_F$ = 1.14 \AA$^{-1}$, and (\ref{eq:dos}) gives $N$ = 0.152 eV$^{-1}$ per atom and spin.

Let each ion of charge $Z$ be screened by the electron gas. The Friedel sum rule with two spin directions reads
\begin{equation}
\frac2\pi\sum_l(2l+1)\delta_l=Z .
\end{equation}
In the model, $\delta_l=0$ for $l\ge3$ and $\delta_2$ has the assumed value 0.02 rad. Two assumed values of $\delta_1$ define sets A and B, and the sum rule fixes $\delta_0=\pi Z/2-3\delta_1-5\delta_2$.

\begin{center}
\begin{tabular}{lcc}
\hline
 & Set A & Set B\\
\hline
$\delta_1$ (rad) & 0.25 & 0.35\\
$\delta_0$ (rad) & 0.721 & 0.421\\
$\sin^2(\delta_0-\delta_1)$ & 0.2057 & 0.0050\\
$2\sin^2(\delta_1-\delta_2)$ & 0.1039 & 0.2100\\
$3\sin^2\delta_2$ & 0.0012 & 0.0012\\
$\sigma_{\rm tr}$ (\AA$^2$) & 3.01 & 2.09\\
$\eta$ (eV\,\AA$^{-2}$) & 0.540 & 0.376\\
\hline
\end{tabular}
\end{center}

Both sets screen the same charge, but set B gives the smaller $\eta$. In this model the sum rule alone therefore does not determine the coupling: $\eta$ depends on the differences between successive phase shifts, whereas the sum rule constrains their weighted total.